Kolmogorov-Avrami-Ishibashi Switching and What Its Time Exponent Says About Nucleation

A ferroelectric with polarization −P_s everywhere is put under a constant field at t = 0 that favours +P_s. Reversed domains start at points called nuclei and grow until they have taken over the material. The measurable quantity is the switched fraction c(t), or the current that accompanies its change. The problem is to find c(t), and then to ask what its shape reveals about where and when the domains began.

The model rests on these assumptions. The medium is large compared with any domain and has d dimensions of growth. Nuclei appear at random places, independently of each other. Every wall moves outward at the same constant speed v, and it stops only where it meets another domain. A new domain has negligible radius. Two kinds of nucleation are compared:

- Preexisting nuclei: N per unit d-volume, all growing from t = 0.
- Steady nucleation: J births per unit time and per unit d-volume of material that is still unswitched.

**(a) Domains collide, and no births occur in switched material. Show that both complications can be ignored when asking whether a given point has switched.**

Suppose first that nothing obstructs growth. A nucleus born at place x_i and time t_i then covers the point x at time t if

|x − x_i| ≤ v(t − t_i).

Now let another domain j block the path. Somewhere on the straight line from x_i to x there is a point y that j reached before i could. From y onward, the front of j can run to x at speed v, so x is switched no later than i would have switched it. If j is blocked in turn, the same argument applies to the domain that blocks it. Collisions therefore do not change the switched region: it is the union of the freely growing balls.

The ban on births in switched material makes the births depend on the earlier history. To remove this dependence, add fictitious births, called phantoms, at the same rate J inside the switched region. A phantom p is born inside the domain of some real nucleus j, so

|x_p − x_j| ≤ v(t_p − t_j).

Any point x that the phantom covers later obeys |x − x_p| ≤ v(t − t_p). The triangle inequality and the sum of the two conditions give

|x − x_j| ≤ |x − x_p| + |x_p − x_j| ≤ v(t − t_j).

The real domain j already covers x, so the phantom adds nothing. With phantoms included, births are uniform and independent throughout space and time.

The effect is not a small correction to the number of births. In a two-dimensional simulation with v = J = 1, phantoms made up 60 % of all births up to time 2.2, yet removing them shifted no switching time.

The argument needs a negligible birth radius. If each domain is born with radius r, the two conditions become |x_p − x_j| ≤ r + v(t_p − t_j) and |x − x_p| ≤ r + v(t − t_p). Their sum allows |x − x_j| up to 2r + v(t − t_j), whereas domain j extends only to r + v(t − t_j). A phantom can thus protrude by up to r and switch a point too early by up to r/v. With r = 0.3 and v = 1, the largest shift found in simulation was 0.276, within this bound.

**(b) Find the probability that a point is still unswitched at time t.**

By part (a), the point is unswitched if no nucleus, real or phantom, satisfies the covering condition. Let A(t) be the mean number of nuclei that do satisfy it. Consider M independent nuclei in a very large system, each with the small probability p = A/M of satisfying the condition. The probability that none does is

(1 − A/M)^M = exp[M ln(1 − A/M)] = exp[−A − A²/(2M) − …].

As the system grows, M → ∞ at fixed A, and the terms after the first vanish. In a large medium the fraction of unswitched material equals this probability, so

1 − c(t) = exp[−A(t)].

When A is small, c ≈ A: domains rarely overlap, and the switched fraction is the sum of their volumes. Later, A counts overlapping regions repeatedly and may exceed 1, while the exponential keeps c below 1.

Randomness of position matters here. Put preexisting nuclei on a square lattice of unit spacing instead. Their discs first touch at radius 1/2, when c = π/4 = 0.785. Random nuclei of the same density and radius have A = π/4 and hence c = 1 − exp(−π/4) = 0.544, because some discs already overlap.

**(c) Calculate A(t) for both kinds of nucleation and obtain the switching law.**

A ball of radius R has d-volume C_d R^d, with C_1 = 2, C_2 = π and C_3 = 4π/3. A preexisting nucleus covers the point if it lies within the distance vt, so

A = N C_d (vt)^d.

For steady nucleation, a nucleus born at time s has had the time t − s to grow and must lie within v(t − s). Births between s and s + ds contribute J C_d [v(t − s)]^d ds. With u = t − s,

A = J C_d v^d ∫₀ᵗ u^d du = J C_d v^d t^(d+1)/(d + 1).

Both results have the form A = (t/t0)^n. The Kolmogorov-Avrami-Ishibashi law is therefore

c(t) = 1 − exp[−(t/t0)^n],

with

preexisting nuclei: n = d, t0 = (N C_d v^d)^(−1/d),

steady nucleation: n = d + 1, t0 = [(d + 1)/(J C_d v^d)]^(1/(d+1)).

At t = t0 the switched fraction is 1 − 1/e, about 63 %. Growth in d directions supplies d powers of time. Steady nucleation supplies one more, because the number of births, phantoms included, also rises in proportion to time.

Simulations of randomly placed nuclei, which took each point's switching time from the nucleus that reached it first, gave these fitted exponents:

- Preexisting nuclei in d = 1, 2, 3: n = 1.00, 2.00, 3.03.
- Steady nucleation in d = 1, 2, 3: n = 1.99, 2.99, 3.99.

The domains need not be round. If all are squares of the same orientation, part (a) still holds with |x| replaced by the larger of the two coordinate distances, since that distance also obeys the triangle inequality. For half-width vt the area is 4(vt)², so C_2 = π becomes 4 and the exponent is unchanged. A simulation with steady nucleation of square domains gave n = 2.97.

**(d) How is n read from data, and when does it identify the nucleation mechanism?**

Take the logarithm of 1 − c = exp[−(t/t0)^n], change the sign, and take the logarithm again:

ln[−ln(1 − c)] = n ln t − n ln t0.

A plot of the left side against ln t is a straight line of slope n. Two times suffice if the law holds. Let t10 and t90 be the times at which 10 % and 90 % have switched. Then

(t10/t0)^n = ln(10/9) = 0.1054,

(t90/t0)^n = ln 10 = 2.303.

Dividing the second by the first removes t0, and a logarithm gives

n = ln[ln 10/ln(10/9)]/ln(t90/t10) = 3.084/ln(t90/t10).

The exponent identifies the mechanism if d is known independently: n = d means preexisting nuclei and n = d + 1 means steady nucleation. Without d it may be ambiguous. The value n = 2 describes both preexisting nuclei in two dimensions and steady nucleation in one, and the two curves c(t/t0) are then identical. Likewise, n = 3 fits d = 3 with preexisting nuclei or d = 2 with steady nucleation. Within the pure model, n = 1 and n = 4 are unambiguous for d from 1 to 3.

**(e) Express the same information through the switching current.**

Reversal from −P_s to +P_s over an electrode of area S transfers the charge Q = 2P_s S. The switching current is I = Q dc/dt. With τ = t/t0,

I = (Q/t0) n τ^(n−1) exp(−τ^n).

For n > 1 the current starts at zero, and its peak follows from dI/dτ = 0:

(n − 1)τ^(n−2) − nτ^(2n−2) = 0, hence τ^n = (n − 1)/n.

The peak time is therefore t_p = t0[(n − 1)/n]^(1/n). Multiplying I by t = t0 τ gives It/Q = nτ^n exp(−τ^n), which at the peak becomes

I_p t_p/Q = (n − 1) exp[−(n − 1)/n].

This dimensionless number is 0.607 for n = 2 and 1.027 for n = 3. The derivative of its logarithm with respect to n is 1/(n − 1) − 1/n², which is positive for n > 1. Each value therefore belongs to one exponent. For n = 1 there is no interior peak: the current is largest at t = 0 and decays exponentially.

**(f) What happens if both mechanisms act, or if a finite set of nucleation sites is used up?**

The mean numbers from two independent sets of nuclei add. With both mechanisms present,

A = N C_d v^d t^d (1 + x), x = Jt/[(d + 1)N].

Define the local exponent as the slope d ln A/d ln t. The factor t^d contributes d. Since x is proportional to t, the factor 1 + x contributes x/(1 + x). Thus

n_local = d + x/(1 + x).

Early growth is governed by the preexisting nuclei and late growth by the new ones. The slope rises from d towards d + 1 and passes the midpoint at x = 1, or t = (d + 1)N/J.

A finite set of sites does the opposite. Let d = 2, with N sites per unit area, each of which becomes active at a random time with rate k. The probability of activation between s and s + ds is k exp(−ks) ds. Sites swallowed before activation are kept as phantoms. Then

A = πN v² F, F = ∫₀ᵗ k exp(−ks)(t − s)² ds.

Integrating by parts once gives

F = t² − 2∫₀ᵗ exp(−ks)(t − s) ds.

A second integration by parts gives t/k − [1 − exp(−kt)]/k² for the remaining integral, so

F = t² − 2t/k + 2[1 − exp(−kt)]/k².

For kt ≪ 1, use 1 − exp(−kt) ≈ kt − (kt)²/2 + (kt)³/6. The terms in t and t² cancel and F ≈ kt³/3. This is steady nucleation with J = Nk, and n = 3. For kt ≫ 1, F ≈ t² and n = 2: nearly all sites started early compared with t. The local exponent is 2.98 at kt = 0.1, 2.78 at kt = 1 and still 2.20 at kt = 10. "Preexisting" and "steady" are thus the two limits of one process, distinguished by whether the sites activate quickly or slowly compared with the switching time.

**(g) Apply the results to a BaTiO3 film capacitor.**

Take a film 200 nm thick with a square electrode of side 10 µm. Rough typical values are P_s = 25 µC/cm² and v = 5 nm/ns at a field of 0.20 MV/cm, which corresponds to 4.0 V. The nucleation parameters are round choices: either N = 4.0 per µm², or J = 0.20 per µm² per ns. At a rough forward speed of 1000 nm/ns, a domain crosses the film in 0.2 ns and then spreads sideways, so d = 2.

For preexisting nuclei, N = 4.0 × 10⁻⁶ nm⁻² and

t0 = 1/[v√(πN)] = 282 nm/(5 nm/ns) = 56.4 ns.

For steady nucleation, J = 2.0 × 10⁻⁷ nm⁻² ns⁻¹ and

t0 = [3/(πJv²)]^(1/3) = (1.91 × 10⁵ ns³)^(1/3) = 57.6 ns.

The characteristic times t0 hardly differ, but the shapes of the curves do:

- Preexisting: t10 = 18.3 ns and t90 = 85.6 ns, so n = 3.084/ln 4.675 = 2.00.
- Steady: t10 = 27.20 ns and t90 = 76.05 ns, so n = 3.084/ln 2.796 = 3.00.

Steady nucleation starts later, because domains must first be born, and finishes faster once many are growing.

The charge is Q = 2 × 25 µC/cm² × 10⁻⁶ cm² = 50 pC. Since 1 pC/ns = 1 mA, the peak currents are

preexisting: I_p = 0.6065 × 50 pC/39.9 ns = 0.76 mA,

steady: I_p = 1.0268 × 50 pC/50.3 ns = 1.02 mA.

If both mechanisms act with these parameters, the midpoint slope 2.5 is reached at 3N/J = 60 ns. The two-time formula then returns n = 2.35. A noninteger value can thus arise from mixed nucleation in an otherwise ideal film.

**(h) How far can a real capacitor move the exponent?**

Keep the preexisting nuclei, whose ideal exponent is 2, and add one effect at a time. Where the field varies, let the wall speed follow exp(−E_a/E) with a rough activation field E_a = 0.6 MV/cm. A small relative change in field then changes the speed by E_a/E = 3 times as much. The two-time formula gives:

- Capacitor edges, with no nuclei beyond them: n = 1.97.
- Initial domain radius of 10 nm: n = 1.89. Each domain is 2 ns ahead, which shortens t10 proportionally more than t90.
- Series resistance of 50 Ω: n = 1.99. The ideal peak current would drop 38 mV of the 4.0 V.
- Start-up delay of 1.8 ns, from a 2 ns field ramp and forward growth: n = 2.10.
- Imperfect screening by the electrodes: n = 1.80.
- Local fields with a Gaussian spread of 5 %: n = 1.94.

Screening is the largest item in this list. For an assumed total screening length λ = 0.01 nm and film thickness h, the depolarizing field is P_s λ/(ε₀h) = 0.014 MV/cm, or 7 % of the applied field. It points against the polarization. At first it therefore helps the applied field, and after reversal it opposes it. The estimate gives every wall the depolarizing field of the average polarization. Walls then start about 20 % faster and end about 20 % slower, which stretches the transient. This is crude for domains wider than the film is thick: the depolarizing fields on the two sides of a wall have opposite signs and partly cancel there, so the effect may be smaller.

Field spread is more serious for steady nucleation, because the birth rate varies as well. Give the birth rate an activation field of 1.2 MV/cm and treat the film as many regions, each large compared with a domain and each with its own field. To leading order, a 5 % change in field changes A by (2 × 0.6 + 1.2)/0.20 × 5 % = 60 %, compared with 30 % for preexisting nuclei. The apparent exponent falls from 3 to 2.67. At a spread of about 11 %, the two-time formula reads n = 2 for steady nucleation, which could then be mistaken for preexisting nuclei if only two times were used. The full plot of ln[−ln(1 − c)] gives a warning: it bends, with a slope that falls as switching proceeds. Imperfect screening also lowers the exponent of steady nucleation, because wall speed and birth rate both fall as the polarization reverses. Order among the nuclei can mislead in the other direction: preexisting nuclei on a square lattice read n = 2.71.

For other neglected effects only rough sizes are given here, not their influence on n. The capacitor holds on average 400 nuclei. Their number scatters by 1/√400 = 5 %, which alone makes t0, varying as N^(−1/2), scatter by 2.5 %; the random positions add a little more. The RC time is 0.11 ns for a rough relative permittivity of 500. If all the work 2P_s E stayed in the film as heat, it would warm by 3.3 K from 300 K, for a rough heat capacity of 3.0 J/(cm³ K). This would raise the wall speed by 3.4 % if E_a varies as 1/T. The field is about one fifth of a rough breakdown field of 1 MV/cm.

Compared with real BaTiO3 films, the polarization and field are ordinary, while wall speed and nucleus density depend strongly on field, defects and electrodes; the values here set a scale and do not predict a particular device. In a polycrystalline film the assumption of a uniform field is at risk, and the example shows that a spread of about 11 % can shift the steady-nucleation exponent by a full unit. Wall pinning and domains with polarization turned by 90° are also left out, and their effect has not been estimated. An exponent near 2 or 3 is therefore evidence for a mechanism when the growth is known to be two-dimensional, the plot of ln[−ln(1 − c)] is straight, the nuclei are placed at random, the wall speed and any birth rate stay constant during switching, and both the spread of local fields and the depolarizing field are known to be small compared with the applied field, with allowance for the steep dependence of wall speed and birth rate on field. A straight plot does not by itself prove constant speed: if all walls slowed down together as t^(−1/2), steady nucleation in two dimensions would give A ∝ ∫₀ᵗ (√t − √s)² ds ∝ t², a straight line with n = 2. The numerical output below gives the values in more detail.

Table of computed values

```
Simulated exponents (fit from 10 % to 90 % switched):
  d=1, preexisting: n=1.00, max error in c=0.0074
  d=2, preexisting: n=2.00, max error in c=0.0024
  d=3, preexisting: n=3.03, max error in c=0.0036
  d=1, steady: n=1.99, max error in c=0.0067
  d=2, steady: n=2.99, max error in c=0.0027
  d=3, steady: n=3.99, max error in c=0.0055
  d=2, steady, square domains: n=2.97, max error in c=0.0074
Phantom share of births, d=2, up to time 2.2: 0.60
Largest time shift from phantoms, zero radius: 0.0e+00
Largest time shift from phantoms, birth radius 0.3: 0.276
Apparent n, preexisting nuclei on a square lattice: 2.71
BaTiO3 film, rough typical values:
  thickness 200 nm, side 10 um
  field 0.20 MV/cm, voltage 4.0 V
  wall speed 5.0 nm/ns, P_s 25 uC/cm2
  N = 4.0 per um2, J = 0.20 per um2 per ns
  switched charge 2 P_s S = 50.0 pC
  preexisting: t0=56.42 ns, t10=18.31 ns, t90=85.61 ns
    t90/t10=4.675, recovered n=2.000
    peak 0.760 mA at 39.89 ns, I_p t_p/Q=0.6065
  steady: t0=57.59 ns, t10=27.20 ns, t90=76.05 ns
    t90/t10=2.796, recovered n=3.000
    peak 1.021 mA at 50.31 ns, I_p t_p/Q=1.0268
Both mechanisms: local n=2.5 expected at 60.0 ns
Both mechanisms: n from t10 and t90 = 2.348
Finite sites, d=2, k t=0.1: local n=2.975
Finite sites, d=2, k t=1.0: local n=2.784
Finite sites, d=2, k t=10.0: local n=2.195
Rough activation fields: wall 0.6, nucleation 1.2 MV/cm
Depolarizing field, 0.01 nm screening: 0.0141 MV/cm
Delay: 2 ns ramp and forward growth at 1000 nm/ns: 1.77 ns
Apparent n for preexisting nuclei (ideal 2), one effect at a time:
  capacitor edges: 1.969
  10 nm initial radius: 1.887
  50 ohm series resistance: 1.988
  imperfect screening: 1.800
  5 % field spread: 1.938
  start-up delay: 2.098
Steady nucleation, 5 % field spread: n=2.674
Field spread that makes steady nucleation read n=2: 10.9 %
Adiabatic warming from 300 K: 3.33 K
Wall speed gain if activation field goes as 1/T: 3.4 %
Nuclei in capacitor: 400; scatter of t0: 2.5 %
RC time, 50 ohm, relative permittivity 500: 0.111 ns
Field over rough breakdown field of 1 MV/cm: 0.20
```
